# Oxide-to-Silicon Etch Selectivity from Square-Root Yields with Unequal Thresholds: a program that tests the result

```python
"""
Result under test: oxide-to-silicon etch selectivity for square-root yields.
  yield per ion   Y = A * (sqrt(E) - sqrt(E_threshold)), zero below threshold
  selectivity     S = (Y_ox / n_ox) / (Y_si / n_si), a ratio of depth rates
  claim, for E_ox < E_si < E:
      S = K * (1 + D / (sqrt(E) - sqrt(E_si)))
      K = (A_ox / A_si) * (n_si / n_ox),  D = sqrt(E_si) - sqrt(E_ox)
  so S diverges at E_si, falls strictly with E, and tends to K.
Energies in eV, slopes A in eV^-1/2, number densities n in cm^-3.
Yields count SiO2 units or Si atoms removed per ion.
"""
import numpy as np
from scipy.constants import N_A, e
from scipy.integrate import quad
from scipy.optimize import brentq

# Chosen round parameters of the example
A_OX, A_SI = 0.06, 0.04
E_OX, E_SI = 40.0, 80.0
ION_FLUX = 1.0e16                       # cm^-2 s^-1
RHO_OX, RHO_SI = 2.2, 2.3               # g/cm^3
MOLAR_OX, MOLAR_SI = 60.1, 28.1         # g/mol
F_TO_ION_FLUX, F_REMOVAL_PROB = 20.0, 5.0e-4

n_ox = RHO_OX * N_A / MOLAR_OX
n_si = RHO_SI * N_A / MOLAR_SI
density_ratio = n_si / n_ox
floor = F_TO_ION_FLUX * F_REMOVAL_PROB  # spontaneous Si atoms per ion


def ion_yield(energy, slope, threshold):
    return slope * np.maximum(np.sqrt(energy) - np.sqrt(threshold), 0.0)


def depth_rate(y, density):
    """Depth rate in nm/min from yield per ion and number density."""
    return y * ION_FLUX / density * 1.0e7 * 60.0


def selectivity(energy, a_ox=A_OX, a_si=A_SI, t_ox=E_OX, t_si=E_SI,
                spontaneous=0.0):
    """Ratio of depth rates, directly from the definition."""
    oxide = depth_rate(ion_yield(energy, a_ox, t_ox), n_ox)
    silicon = depth_rate(ion_yield(energy, a_si, t_si) + spontaneous, n_si)
    return oxide / silicon


def mean_yield(mean_energy, width, slope, threshold):
    """Average for E = mean + (width/2) cos(phase), uniform phase."""
    c = (threshold - mean_energy) / (width / 2)
    if c >= 1.0:
        return 0.0
    last_phase = np.pi if c <= -1.0 else np.arccos(c)
    value = quad(lambda p: ion_yield(mean_energy + width / 2 * np.cos(p),
                                     slope, threshold),
                 0.0, last_phase, epsabs=0.0, epsrel=1e-8)[0]
    return value / np.pi


def spread_selectivity(mean_energy, width, spontaneous=0.0):
    oxide = mean_yield(mean_energy, width, A_OX, E_OX)
    silicon = mean_yield(mean_energy, width, A_SI, E_SI) + spontaneous
    return density_ratio * oxide / silicon


K = A_OX / A_SI * density_ratio
x_si = np.sqrt(E_SI)
D = x_si - np.sqrt(E_OX)

# Closed form and its derivative against the definition
for E in (81.0, 90.0, 120.0, 300.0, 2000.0):
    x = np.sqrt(E)
    assert np.isclose(selectivity(E), K * (1 + D / (x - x_si)), rtol=1e-10)
    h = 1e-3 * (E - E_SI)
    numeric = (selectivity(E + h) - selectivity(E - h)) / (2 * h)
    assert np.isclose(numeric, -K * D / (2 * x * (x - x_si)**2), rtol=1e-5)

# Simple pole at the silicon threshold, slow approach to the limit
offset = 1e-6
pole_numeric = offset * selectivity(E_SI + offset)
pole_strength = 2 * K * D * x_si
assert np.isclose(pole_numeric, pole_strength, rtol=1e-5)
far = 1e12
assert np.isclose(np.sqrt(far) * (selectivity(far) - K), K * D, rtol=1e-4)

# Slopes against energy, at one common energy, have the same ratio
h = 1e-3
rise = [ion_yield(200 + h, a, t) - ion_yield(200 - h, a, t)
        for a, t in ((A_OX, E_OX), (A_SI, E_SI))]
assert np.isclose(rise[0] / rise[1], A_OX / A_SI, rtol=1e-6)

# Random parameters: the order of thresholds decides fall or rise
rng = np.random.default_rng(4)
for _ in range(200):
    low, gap = rng.uniform(5, 100), rng.uniform(5, 100)
    a1, a2 = rng.uniform(0.01, 0.2, 2)
    grid = np.geomspace(1.01 * (low + gap), 1e4, 300)
    limit = a1 / a2 * density_ratio
    falling = selectivity(grid, a1, a2, low, low + gap)
    assert np.all(np.diff(falling) < 0) and np.all(falling > limit)
    rising = selectivity(grid, a1, a2, low + gap, low)
    assert np.all(np.diff(rising) > 0) and np.all(rising < limit)
    equal = selectivity(grid, a1, a2, low, low)
    assert np.allclose(equal, limit, rtol=1e-10)


def energy_for(target):
    """Root of the defining ratio, checked against the inversion formula."""
    root = brentq(lambda E: selectivity(E) - target, E_SI + 1e-3, 1e7)
    assert np.isclose(root, (x_si + D / (target / K - 1))**2, rtol=1e-8)
    return root


E_target, E_ten, E_one = energy_for(10.0), energy_for(1.1*K), energy_for(1.01*K)

# Energy spread: integration check, lower bound, shifted divergence
phases = (np.arange(200000) + 0.5) * np.pi / 200000
sampled = np.mean(ion_yield(80 + 30 * np.cos(phases), A_SI, E_SI))
assert np.isclose(sampled, mean_yield(80.0, 60.0, A_SI, E_SI), rtol=1e-5)
for W in (10.0, 60.0):
    for E in (80.0, 120.0, 300.0, 2000.0):
        assert spread_selectivity(E, W) > K
    onset = E_SI - W / 2
    assert mean_yield(onset - 1e-3, W, A_SI, E_SI) == 0.0
    growth = (spread_selectivity(onset + 2.5e-4, W)
              / spread_selectivity(onset + 1e-3, W))
    assert abs(growth - 4**1.5) < 0.05   # three-halves power of the excess

# Spontaneous removal: finite peak at E_si, or a rise if it is strong
critical_floor = A_SI * D
assert floor < critical_floor
scan = np.arange(41.0, 500.0, 0.5)
with_floor = selectivity(scan, spontaneous=floor)
assert scan[np.argmax(with_floor)] == E_SI
peak = with_floor.max()
assert np.isclose(peak, density_ratio * A_OX * D / floor, rtol=1e-10)
above = np.linspace(81.0, 2000.0, 400)
for factor, sign in ((0.9, -1), (1.1, 1)):
    curve = selectivity(above, spontaneous=factor * critical_floor)
    assert np.all(sign * np.diff(curve) > 0)
assert np.isclose(selectivity(1e14, spontaneous=floor), K, rtol=1e-5)

# A thinner film lowers the silicon threshold and the selectivity
thinned = selectivity(120.0, t_si=E_SI - 10)
assert thinned < selectivity(120.0)

print(f"Thresholds: oxide {E_OX:.0f} eV, silicon {E_SI:.0f} eV")
print(f"Yield slopes: oxide {A_OX:.2f}, silicon {A_SI:.2f} eV^-1/2")
print(f"Ion flux {ION_FLUX:.1e} cm^-2 s^-1")
print(f"Ion current density {ION_FLUX * e * 1e3:.2f} mA/cm2")
print(f"Mass densities: oxide {RHO_OX}, silicon {RHO_SI} g/cm3")
print(f"Molar masses: SiO2 {MOLAR_OX}, Si {MOLAR_SI} g/mol")
print(f"Number density of SiO2 units {n_ox:.3e} cm^-3")
print(f"Number density of Si atoms {n_si:.3e} cm^-3")
print(f"Density ratio n_si/n_ox {density_ratio:.3f} (no unit)")
print(f"Yield-slope ratio {A_OX / A_SI:.3f} (no unit)")
print(f"Limit K of depth selectivity {K:.3f} (no unit)")
print(f"Root thresholds: {np.sqrt(E_OX):.3f}, {x_si:.3f} eV^1/2")
print(f"Root-threshold gap D {D:.3f} eV^1/2")
print(f"Pole strength 2 K D sqrt(E_si) {pole_strength:.1f} eV")
print(f"Pole strength from definition {pole_numeric:.1f} eV")
y80 = ion_yield(E_SI, A_OX, E_OX)
print(f"At 80 eV: oxide yield {y80:.4f} per ion, "
      f"rate {depth_rate(y80, n_ox):.1f} nm/min")
print("Columns: E (eV), oxide yield, Si yield (per ion),")
print("  oxide rate, Si rate (nm/min), yield ratio, selectivity S")
for E in (81.0, 90.0, 120.0, 200.0, 300.0, 500.0):
    yo, ys = ion_yield(E, A_OX, E_OX), ion_yield(E, A_SI, E_SI)
    print(f"  {E:4.0f} {yo:.4f} {ys:.4f} {depth_rate(yo, n_ox):6.1f} "
          f"{depth_rate(ys, n_si):6.2f} {yo / ys:7.3f} {selectivity(E):7.2f}")
print(f"Energy for S = 10: {E_target:.1f} eV")
print(f"Energy where S is 10% above K: {E_ten:.0f} eV")
print(f"Energy where S is 1% above K: {E_one:.0f} eV")
for W in (10.0, 60.0):
    print(f"Spread {W:.0f} eV: divergence at mean {E_SI - W / 2:.0f} eV")
    print(f"  S at mean 80, 120, 300 eV: {spread_selectivity(80., W):.2f}, "
          f"{spread_selectivity(120., W):.2f}, "
          f"{spread_selectivity(300., W):.2f}")
print(f"F-to-ion flux ratio {F_TO_ION_FLUX:.0f} (no unit)")
print(f"Si removal probability per F atom {F_REMOVAL_PROB:.1e}")
print(f"Spontaneous removal Y0 {floor:.3f} Si atoms per ion")
print(f"Critical Y0 = A_si D {critical_floor:.4f} Si atoms per ion")
print(f"Peak S with Y0, at 80 eV: {peak:.1f}")
print(f"S with Y0 at 60, 120, 300 eV: "
      f"{selectivity(60., spontaneous=floor):.2f}, "
      f"{selectivity(120., spontaneous=floor):.2f}, "
      f"{selectivity(300., spontaneous=floor):.2f}")
print(f"S with Y0 and 60 eV spread, mean 80, 120 eV: "
      f"{spread_selectivity(80., 60., floor):.2f}, "
      f"{spread_selectivity(120., 60., floor):.2f}")
print(f"S at 120 eV, silicon threshold 70 eV: {thinned:.2f}")
print("OK")
```

It prints:

```
Thresholds: oxide 40 eV, silicon 80 eV
Yield slopes: oxide 0.06, silicon 0.04 eV^-1/2
Ion flux 1.0e+16 cm^-2 s^-1
Ion current density 1.60 mA/cm2
Mass densities: oxide 2.2, silicon 2.3 g/cm3
Molar masses: SiO2 60.1, Si 28.1 g/mol
Number density of SiO2 units 2.204e+22 cm^-3
Number density of Si atoms 4.929e+22 cm^-3
Density ratio n_si/n_ox 2.236 (no unit)
Yield-slope ratio 1.500 (no unit)
Limit K of depth selectivity 3.354 (no unit)
Root thresholds: 6.325, 8.944 eV^1/2
Root-threshold gap D 2.620 eV^1/2
Pole strength 2 K D sqrt(E_si) 157.2 eV
Pole strength from definition 157.2 eV
At 80 eV: oxide yield 0.1572 per ion, rate 42.8 nm/min
Columns: E (eV), oxide yield, Si yield (per ion),
  oxide rate, Si rate (nm/min), yield ratio, selectivity S
    81 0.1605 0.0022   43.7   0.27  72.013  161.02
    90 0.1897 0.0217   51.6   2.64   8.743   19.55
   120 0.2778 0.0804   75.6   9.79   3.455    7.73
   200 0.4691 0.2079  127.7  25.31   2.256    5.04
   300 0.6598 0.3350  179.6  40.78   1.969    4.40
   500 0.9622 0.5367  261.9  65.32   1.793    4.01
Energy for S = 10: 105.4 eV
Energy where S is 10% above K: 1235 eV
Energy where S is 1% above K: 73395 eV
Spread 10 eV: divergence at mean 75 eV
  S at mean 80, 120, 300 eV: 99.87, 7.73, 4.40
Spread 60 eV: divergence at mean 50 eV
  S at mean 80, 120, 300 eV: 17.04, 7.82, 4.40
F-to-ion flux ratio 20 (no unit)
Si removal probability per F atom 5.0e-04
Spontaneous removal Y0 0.010 Si atoms per ion
Critical Y0 = A_si D 0.1048 Si atoms per ion
Peak S with Y0, at 80 eV: 35.1
S with Y0 at 60, 120, 300 eV: 19.07, 6.87, 4.28
S with Y0 and 60 eV spread, mean 80, 120 eV: 11.36, 6.94
S at 120 eV, silicon threshold 70 eV: 6.00
OK
```
